# Triangular pits that compensate the polar Zn-terminated ZnO(0001) surface: a numerical check

```python
"""
Result under test: on Zn-terminated wurtzite (0001), a triangular pit one
bilayer deep with n removed Zn along each side and O-terminated edges,
where each edge O has lost just one Zn neighbour, removes
n(n+1)/2 Zn and n(n-1)/2 O, a net n Zn. Pits of side n compensate the polar
surface at the density 1/(2 sqrt(3) n a^2), i.e. one pit per 4n surface sites.
Symbols: a, c lattice constants; u internal parameter (long Zn-O spacing / c);
theta net removed Zn per surface site; a site is one (1x1) surface cell.
Atoms are carved out of a 3D slab and bonds are counted from distances.
Lengths in the slab are in units of a, with ideal c/a and u = 3/8.
"""
from collections import Counter
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k as k_B, m_e
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree

A1 = np.array([1.0, 0.0])
A2 = np.array([0.5, np.sqrt(3) / 2])
HOLLOW = (A1 + A2) / 3
C_IDEAL = np.sqrt(8 / 3)


def carve(cell, pits, reach):
    """Carve pits (layer, side, corner, sign) into a 4-bilayer slab.

    cell = (p, s, q) means lateral periods p*A1 and s*A1 + q*A2.
    Returns removed Zn, removed O, Zn dangling bonds, O dangling bonds,
    number of O with dangling bonds, largest number of them on one O.
    The lowest bilayer only supplies bonding partners.
    """
    p, s, q = cell
    v1, v2 = p * A1, s * A1 + q * A2
    span = range(-reach, reach + 1)
    images = np.array([m * v1 + l * v2 for m in span for l in span])
    images3 = np.c_[images, np.zeros(len(images))]
    grid = np.array([i * A1 + j * A2 for i in range(p) for j in range(q)])
    zn = [grid + (layer % 2) * HOLLOW for layer in range(4)]
    ox = [grid + ((layer + 1) % 2) * HOLLOW for layer in range(4)]
    angles = np.radians([-90.0, 30.0, 150.0])
    for layer, side, corner, sign in pits:
        centre = corner + sign * (side - 1) * HOLLOW
        normals = sign * np.c_[np.cos(angles), np.sin(angles)]
        rel = zn[layer][:, None, :] + images[None, :, :] - centre
        far = (rel @ normals.T).max(axis=2)
        inside = (far < (side - 1) / (2 * np.sqrt(3)) + 0.1).any(axis=1)
        zn[layer] = zn[layer][~inside]

    def lift(xy, z):
        return np.c_[xy, np.full(len(xy), z)]

    def bonds(centres, partners):
        cloud = (partners[:, None, :] + images3[None, :, :]).reshape(-1, 3)
        found = cKDTree(cloud).query_ball_point(centres, 0.7,
                                                return_length=True)
        return np.asarray(found, dtype=int)

    zn3 = [lift(x, -l * C_IDEAL / 2) for l, x in enumerate(zn)]
    ox3 = [lift(x, -l * C_IDEAL / 2 - C_IDEAL / 8) for l, x in enumerate(ox)]
    # an O that has lost every Zn of its own bilayer leaves with the pit
    ox3 = [o[bonds(o, z) > 0] for z, o in zip(zn3, ox3)]
    full = 4 * len(grid)
    lost_zn = full - sum(len(x) for x in zn3)
    lost_ox = full - sum(len(x) for x in ox3)
    free_zn = 4 - bonds(np.vstack(zn3[:3]), np.vstack(ox3))
    free_ox = 4 - bonds(np.vstack(ox3[:3]), np.vstack(zn3))
    return (lost_zn, lost_ox, int(free_zn.sum()), int(free_ox.sum()),
            int((free_ox > 0).sum()), int(free_ox.max()))


def surplus_electrons(free_zn, free_ox):
    """Electrons left after all O dangling bonds are filled with two each."""
    return 0.5 * free_zn + 1.5 * free_ox - 2.0 * free_ox


# ---- single pits in a large cell, both orientations -----------------------
M = 14
SITES = M * M
big = (M, 0, M)
assert carve(big, [], 1)[:4] == (0, 0, SITES, 0)
counts, reverse = {}, {}
for n in range(1, 8):
    counts[n] = carve(big, [(0, n, 3 * (A1 + A2), 1)], 1)
    lz, lo, fz, fo, edge_ox, worst = counts[n]
    assert lz == n * (n + 1) // 2 and lo == n * (n - 1) // 2
    assert lz - lo == n
    assert fz == SITES - n and fo == 3 * n
    assert edge_ox == 3 * n and worst == 1
    assert lo + edge_ox == n * (n + 5) // 2
    assert surplus_electrons(fz, fo) == (SITES - 4 * n) / 2
    reverse[n] = carve(big, [(0, n, 10 * (A1 + A2), -1)], 1)
    assert reverse[n][0] - reverse[n][1] == 2 * n - 1
    assert reverse[n][5] == (1 if n == 1 else 2)

# ---- a pit of side 2, turned by 180 degrees, in the floor of a side-7 pit --
nested = carve(big, [(0, 7, 3 * (A1 + A2), 1),
                     (1, 2, 5 * (A1 + A2) + HOLLOW, -1)], 1)
assert nested[0] - nested[1] == 7 + 2
assert nested[2] == SITES - 9 and nested[3] == 27 and nested[5] == 1


# ---- room on one terrace: all periodic cells of 4n sites with one pit -----
def best_packing(n):
    """Smallest possible maximum of Zn neighbours lost by a remaining O."""
    best = None
    for q in range(1, 4 * n + 1):
        if (4 * n) % q:
            continue
        p = 4 * n // q
        for s in range(p):
            def fold(i, j):
                turns = j // q
                return ((i - turns * s) % p, j - turns * q)
            gone = {fold(i, j) for i in range(n) for j in range(n - i)}
            if len(gone) < n * (n + 1) // 2:
                continue
            loss = Counter(fold(*o) for i, j in gone
                           for o in ((i, j), (i - 1, j), (i, j - 1)))
            if sum(x == 3 for x in loss.values()) != n * (n - 1) // 2:
                continue
            trial = (max(x for x in loss.values() if x < 3), (p, s, q))
            best = trial if best is None else min(best, trial)
    return best


packing = {n: best_packing(n) for n in range(1, 8)}
unshared = [n for n in packing if packing[n] and packing[n][0] == 1]
possible = [n for n in packing if packing[n]]
assert unshared == [1, 2, 3]
assert 7 not in possible
for n in possible:
    result = carve(packing[n][1], [(0, n, 0 * A1, 1)], 7)
    assert result[0] - result[1] == n
    assert surplus_electrons(result[2], result[3]) == 0
    assert result[5] == packing[n][0]

# hydrogen: single Zn vacancies on every third site lack electrons,
# and each H added to an edge O supplies one
third = carve((3, 1, 1), [(0, 1, 0 * A1, 1)], 7)
h_needed = -surplus_electrons(third[2], third[3]) / 3
assert abs(1 / 3 - (0.25 + h_needed / 2)) < 1e-12


# ---- electrostatics: layer-by-layer potential of a neutral slab -----------
def step_per_bilayer(gone_zn, gone_ox, u):
    """Extra potential drop from one more bilayer.

    Unit: (2e per site area) * c / epsilon_0, rigid formal charges.
    """
    def drop(layers):
        charge = np.tile([1.0, -1.0], layers)
        charge[0] -= gone_zn
        charge[1] += gone_ox
        charge[-1] += gone_zn - gone_ox
        assert abs(charge.sum()) < 1e-12
        gaps = np.tile([0.5 - u, u], layers)[:-1]
        return float(np.cumsum(charge)[:-1] @ gaps)
    return drop(9) - drop(8)


def balanced_fraction(u, gone_ox):
    root = brentq(lambda x: step_per_bilayer(x, gone_ox, u), 0, 1)
    return root - gone_ox


for u_test in (0.36, 0.375, 0.38, 0.40):
    for gone_ox in (0.0, 0.25):
        assert abs(balanced_fraction(u_test, gone_ox)
                   - (1 - 2 * u_test)) < 1e-10
# the side-3 pit lattice: 6 of 12 Zn and 3 of 12 O removed
assert abs(step_per_bilayer(6 / 12, 3 / 12, 0.375)) < 1e-12

# ---- worked example: rough parameters in the regime of ZnO ----------------
a, c, u = 0.33e-9, 0.52e-9, 0.38
eps_r, gap_eV, mass_ratio, temperature = 9.0, 3.4, 0.3, 300.0
n_main = 3
site_area = np.sqrt(3) / 2 * a**2
site_density = 1 / site_area


def pit_density(n):
    return 1 / (2 * np.sqrt(3) * n * a**2)


for n in unshared:
    p, s, q = packing[n][1]
    cell_area = abs(np.linalg.det(np.array([p * A1, s * A1 + q * A2]))) * a**2
    assert abs(pit_density(n) * cell_area - 1) < 1e-12

layer_charge = 2 * e / site_area
bare_step = layer_charge * c / epsilon_0 * step_per_bilayer(0, 0, u)
theta_u = balanced_fraction(u, 0.0)
leftover = layer_charge * (0.25 - theta_u)
field = leftover / (epsilon_0 * eps_r)
gap_length = gap_eV / field

# one-band estimate with a triangular barrier of height gap_eV; a symmetric
# two-band dispersion with the same mass gives a much smaller exponent, so
# this estimate does not rule out interband tunnelling
mass = mass_ratio * m_e
exponent = 2 * quad(lambda x: np.sqrt(2 * mass * e * gap_eV * (1 - x)) / hbar,
                    0, 1)[0] * gap_length
closed = 4 * np.sqrt(2 * mass) * (gap_eV * e)**1.5 / (3 * e * hbar * field)
assert abs(exponent / closed - 1) < 1e-6

# lateral potential ripple below the side-3 pit lattice; removed ions are put
# in one plane on the boundary between vacuum and dielectric; this cancels the
# waves of shortest G, which survive when the O plane lies at its real depth;
# the ripple at depth c is then about three times as large and exceeds the
# thermal energy
p, s, q = packing[n_main][1]
lattice = np.array([p * A1, s * A1 + q * A2]) * a
reciprocal = 2 * np.pi * np.linalg.inv(lattice).T
area = abs(np.linalg.det(lattice))
zn_xy = [i * A1 + j * A2 for i in range(n_main) for j in range(n_main - i)]
ox_xy = [i * A1 + j * A2 + HOLLOW
         for i in range(n_main - 1) for j in range(n_main - 1 - i)]
ions = np.array(zn_xy + ox_xy) * a
q_ions = np.array([-2 * e] * len(zn_xy) + [2 * e] * len(ox_xy))
ticks = np.arange(40) / 40
points = np.array([[x, y] for x in ticks for y in ticks]) @ lattice


def ripple(depth, cutoff):
    span = range(-cutoff, cutoff + 1)
    index = np.array([(m, l) for m in span for l in span if (m, l) != (0, 0)])
    G = index @ reciprocal
    size = np.linalg.norm(G, axis=1)
    sigma = np.exp(-1j * G @ ions.T) @ q_ions / area
    weight = sigma * np.exp(-size * depth) / (epsilon_0 * (1 + eps_r) * size)
    return np.real(np.exp(1j * points @ G.T) @ weight)


phi = ripple(c, 14)
ripple_1 = np.ptp(phi)
ripple_shift = abs(ripple_1 - np.ptp(ripple(c, 10)))
ripple_2 = np.ptp(ripple(2 * c, 14))
assert ripple_shift < 1e-3 * ripple_1

# direct Coulomb sum for the same peak-to-peak value; the smooth cutoff is
# centred midway, so the uniform part of the charge cancels by symmetry
high, low = points[np.argmax(phi)], points[np.argmin(phi)]
span = np.arange(-150, 151)
mm, ll = np.meshgrid(span, span)
shifts = np.c_[mm.ravel(), ll.ravel()] @ lattice
direct = 0.0
for xy, charge in zip(ions, q_ions):
    site = shifts + xy
    w = np.exp(-((site - (high + low) / 2)**2).sum(axis=1) / (60 * a)**2)
    r_high = np.sqrt(((site - high)**2).sum(axis=1) + c**2)
    r_low = np.sqrt(((site - low)**2).sum(axis=1) + c**2)
    direct += charge * np.sum(w * (1 / r_high - 1 / r_low))
direct /= 2 * np.pi * epsilon_0 * (1 + eps_r)
# the finite cutoff width of 60 a leaves an error of less than one percent
assert abs(direct / ripple_1 - 1) < 0.03

# H bonded to edge O raises theta; OH on Zn dangling bonds lowers it
h_cover = 0.05
theta_h = 0.25 + h_cover / 2

# ---- output ---------------------------------------------------------------
print("Counts from the carved slab (atoms per pit)")
for n in range(1, 8):
    lz, lo, fz, fo, edge_ox, worst = counts[n]
    print(f"n={n}: Zn {lz}, O {lo}, net Zn {lz - lo}, edge O {edge_ox}")
print(f"reversed triangle n=3: net Zn {reverse[3][0] - reverse[3][1]}, "
      f"most bonds lost by one O {reverse[3][5]}")
print(f"side 7 with side 2 in its floor: net Zn {nested[0] - nested[1]}")
print("sides possible without shared edge O:", unshared)
print("sides possible, one pit per cell, shared O allowed:", possible)
print(f"side-3 pit lattice: periods {p} a1 and {s} a1 + {q} a2")
print("Rough inputs in the regime of ZnO")
print(f"a = {a * 1e9:.2f} nm, c = {c * 1e9:.2f} nm, u = {u:.2f}")
print(f"relative permittivity = {eps_r:.0f}, gap = {gap_eV:.1f} eV")
print(f"tunnelling mass = {mass_ratio:.1f} m_e, T = {temperature:.0f} K")
print("Results")
print(f"surface sites = {site_density * 1e-18:.2f} nm^-2")
for n in range(1, 8):
    cover = pit_density(n) * counts[n][0] / site_density
    print(f"n={n}: pit density {pit_density(n) * 1e-18:.3f} nm^-2, "
          f"removed part of top Zn layer {cover:.3f}")
print(f"n=3 pit density = {pit_density(3) * 1e-4:.2e} cm^-2")
print(f"n=3 pit side n*a = {3 * a * 1e9:.2f} nm")
print(f"formal layer charge = {layer_charge * 100:.0f} uC/cm2")
print(f"compensating charge (1/4) = {layer_charge * 25:.1f} uC/cm2")
print(f"bare potential step, rigid ions = {bare_step:.1f} V per bilayer")
print("Neglected effects")
print(f"theta from point charges at this u = {theta_u:.3f}")
print(f"n=3 density with that theta = "
      f"{theta_u * site_density / 3 * 1e-18:.3f} nm^-2")
print(f"leftover charge at theta = 1/4: {leftover * 100:.2f} uC/cm2")
print(f"same as carriers: {leftover / e * 1e-4:.2e} cm^-2")
print(f"its field in the crystal = {field * 1e-8:.2f} MV/cm")
print(f"thickness at which it spans the gap = {gap_length * 1e9:.1f} nm")
print(f"tunnelling exponent in that field, one band only = {exponent:.0f}")
print(f"underestimated ripple below n=3 pits, depth c: {ripple_1:.4f} V peak to peak")
print(f"  direct Coulomb sum: {direct:.4f} V")
print(f"  shift from Fourier cutoff 10 to 14: {ripple_shift:.1e} V")
print(f"underestimated ripple at depth 2c: {ripple_2:.5f} V peak to peak")
print(f"thermal energy = {k_B * temperature / e:.4f} eV")
print(f"H coverage {h_cover:.2f} per site, all on edge O: theta = {theta_h:.3f}, "
      f"density change {100 * (theta_h / 0.25 - 1):.0f} %")
print("no test failed")
```

Running it gives:

```
Counts from the carved slab (atoms per pit)
n=1: Zn 1, O 0, net Zn 1, edge O 3
n=2: Zn 3, O 1, net Zn 2, edge O 6
n=3: Zn 6, O 3, net Zn 3, edge O 9
n=4: Zn 10, O 6, net Zn 4, edge O 12
n=5: Zn 15, O 10, net Zn 5, edge O 15
n=6: Zn 21, O 15, net Zn 6, edge O 18
n=7: Zn 28, O 21, net Zn 7, edge O 21
reversed triangle n=3: net Zn 5, most bonds lost by one O 2
side 7 with side 2 in its floor: net Zn 9
sides possible without shared edge O: [1, 2, 3]
sides possible, one pit per cell, shared O allowed: [1, 2, 3, 4]
side-3 pit lattice: periods 6 a1 and 2 a1 + 2 a2
Rough inputs in the regime of ZnO
a = 0.33 nm, c = 0.52 nm, u = 0.38
relative permittivity = 9, gap = 3.4 eV
tunnelling mass = 0.3 m_e, T = 300 K
Results
surface sites = 10.60 nm^-2
n=1: pit density 2.651 nm^-2, removed part of top Zn layer 0.250
n=2: pit density 1.325 nm^-2, removed part of top Zn layer 0.375
n=3: pit density 0.884 nm^-2, removed part of top Zn layer 0.500
n=4: pit density 0.663 nm^-2, removed part of top Zn layer 0.625
n=5: pit density 0.530 nm^-2, removed part of top Zn layer 0.750
n=6: pit density 0.442 nm^-2, removed part of top Zn layer 0.875
n=7: pit density 0.379 nm^-2, removed part of top Zn layer 1.000
n=3 pit density = 8.84e+13 cm^-2
n=3 pit side n*a = 0.99 nm
formal layer charge = 340 uC/cm2
compensating charge (1/4) = 84.9 uC/cm2
bare potential step, rigid ions = 23.9 V per bilayer
Neglected effects
theta from point charges at this u = 0.240
n=3 density with that theta = 0.848 nm^-2
leftover charge at theta = 1/4: 3.40 uC/cm2
same as carriers: 2.12e+13 cm^-2
its field in the crystal = 4.26 MV/cm
thickness at which it spans the gap = 8.0 nm
tunnelling exponent in that field, one band only = 55
underestimated ripple below n=3 pits, depth c: 0.0174 V peak to peak
  direct Coulomb sum: 0.0174 V
  shift from Fourier cutoff 10 to 14: 1.8e-09 V
underestimated ripple at depth 2c: 0.00006 V peak to peak
thermal energy = 0.0259 eV
H coverage 0.05 per site, all on edge O: theta = 0.275, density change 10 %
no test failed
```
